# Drude Weight of Nondegenerate Electrons in a Weakly Nonparabolic Kane Band: a numerical check

```python
# Result under test: for Boltzmann electrons with E(1 + alpha E) = gamma(k),
# gamma the parabolic kinetic energy, the Drude weight at fixed density is
# D = D0 (1 - 5 alpha kT) to first order in alpha kT.
# Symbols: a = alpha kT; q = sqrt(gamma/kT); s = 1 + 2 alpha E;
# eta = chemical potential / kT; D0 = n e^2 / m_c; m_c = conductivity mass.
# Energies inside the averages are in units of kT, masses in units of m0.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, m0, kB = const.e, const.hbar, const.m_e, const.k
eps0, c = const.epsilon_0, const.c

# Rough typical parameters in the regime of electrons in silicon
alpha = 0.5            # 1/eV
T = 300.0              # K
m_long, m_trans = 0.92, 0.19
n_valleys = 6
density_cm3 = 1e17
wavelength = 1550e-9   # m
index0 = 3.48
mobility = 800e-4      # m^2/Vs
gap_eV = 4.0           # rough gap to the valence band at the valley

kT_eV = kB * T / e
a_ex = alpha * kT_eV
m_c = 3 / (1 / m_long + 2 / m_trans)

# ---- radial averages over the thermal distribution ----
q_radial = np.linspace(0, 13, 4001)


def thermal_mean(quantity, a, eta=None):
    q2 = q_radial**2
    s = np.sqrt(1 + 4 * a * q2)
    energy = 2 * q2 / (1 + s)
    f = np.exp(-energy) if eta is None else expit(eta - energy)
    return np.sum(q2 * f * quantity(s, energy)) / np.sum(q2 * f)


def curvature_factor(s, energy):
    return (2 / s + 1 / s**3) / 3


def loss(a, eta=None):
    return 1 - thermal_mean(curvature_factor, a, eta)


def momentum_mass_loss(a):
    return 1 - thermal_mean(lambda s, energy: 1 / s, a)


# ---- definition: current after a small momentum kick, 3D grid ----
def kane_root(g, a):
    return 2 * g / (1 + np.sqrt(1 + 4 * a * g))


def law_kane(g_long, g_trans, a):
    return kane_root(g_long + g_trans, a)


def law_transverse_only(g_long, g_trans, a):
    return g_long + kane_root(g_trans, a)


def kicked_inverse_mass(law, a):
    """x response averaged over the three valley orientations."""
    q = np.linspace(-7, 7, 57)
    total = 0.0
    for long_axis in range(3):
        mass = [m_trans] * 3
        mass[long_axis] = m_long
        k = np.meshgrid(*[q * np.sqrt(m) for m in mass], indexing="ij")

        def energy(shift):
            parts = [(k[0] + shift)**2 / mass[0],
                     k[1]**2 / mass[1], k[2]**2 / mass[2]]
            g_long = parts[long_axis]
            g_trans = sum(parts[i] for i in range(3) if i != long_axis)
            return law(g_long, g_trans, a)

        kick = 0.003 * np.sqrt(mass[0])
        step = kick
        weight = np.exp(-energy(0.0))
        # velocity = (1/2) dE/dk in these units, at the kicked momentum
        velocity = (energy(kick + step) - energy(kick - step)) / (4 * step)
        total += np.sum(weight * velocity) / np.sum(weight) / kick
    return total / 3


loss_grid = 1 - m_c * kicked_inverse_mass(law_kane, a_ex)
loss_full = loss(a_ex)
assert abs(loss_grid - loss_full) < 1e-5

# ---- expansion coefficients ----
a_small = 1e-4
slope_curv = loss(a_small) / a_small
slope_mom = momentum_mass_loss(a_small) / a_small
assert abs(slope_curv - (5 - 27.5 * a_small)) < 1e-5
assert abs(slope_mom - 3) < 5e-3
slope_grid = (1 - m_c * kicked_inverse_mass(law_kane, a_small)) / a_small
assert abs(slope_grid - 5) < 1e-2

# ---- first-order loss at any degeneracy, and the cold-metal limit ----
for eta_test in (-2.0, 3.0, 8.0):
    mean_energy = thermal_mean(lambda s, energy: energy, 0.0, eta_test)
    predicted = 10 / 3 * mean_energy
    found = loss(1e-5, eta_test) / 1e-5
    assert abs(found / predicted - 1) < 2e-3
assert abs(loss(1e-6, 100.0) / (1e-6 * 100.0) - 2) < 5e-3

# ---- nonparabolicity of the transverse motion only ----
trans_share = (2 / m_trans) / (2 / m_trans + 1 / m_long)
slope_trans = (1 - m_c * kicked_inverse_mass(law_transverse_only, a_small)
               ) / a_small
assert abs(slope_trans - 4 * trans_share) < 1e-2
loss_trans = 1 - m_c * kicked_inverse_mass(law_transverse_only, a_ex)

# ---- effective density of states and degeneracy ----
m_dos = (m_long * m_trans**2)**(1 / 3)
Nc = 2 * n_valleys * (m_dos * m0 * kB * T / (2 * np.pi * hbar**2))**1.5
k_th = np.sqrt(2 * m_dos * m0 * kB * T) / hbar
radial_count = quad(lambda x: x**2 * np.exp(-x**2), 0, 12)[0]
Nc_count = 2 * n_valleys * 4 * np.pi * k_th**3 * radial_count / (2 * np.pi)**3
assert abs(Nc_count / Nc - 1) < 1e-8


def loss_at_density(n_cm3):
    def excess(eta):
        q2 = q_radial**2
        energy = kane_root(q2, a_ex)
        dq = q_radial[1] - q_radial[0]
        filled = 4 / np.sqrt(np.pi) * np.sum(q2 * expit(eta - energy)) * dq
        return filled - n_cm3 * 1e6 / Nc
    return loss(a_ex, brentq(excess, -25, 15))


loss_fd_17 = loss_at_density(1e17)
loss_fd_19 = loss_at_density(1e19)
loss_400 = loss(a_ex * 400 / T)

# ---- Drude weight and refractive index ----
# The index changes below use the static Drude weight of the one-band model.
# In silicon a second conduction band lies about 0.5 eV above the valley,
# below the photon energy at 1550 nm. It removes or reverses the static loss
# there, so the reduced index changes do not carry over to silicon.
omega = 2 * np.pi * c / wavelength
photon_eV = hbar * omega / e
n_si = density_cm3 * 1e6
D0 = n_si * e**2 / (m_c * m0)
D_first = D0 * (1 - 5 * a_ex)
D_full = D0 * (1 - loss_full)
tau = mobility * m_c * m0 / e


def index_change(D):
    return -D / (2 * index0 * eps0 * omega**2)


eps_exact = index0**2 - D_full / (eps0 * omega * (omega + 1j / tau))
dn_exact = np.sqrt(eps_exact).real - index0
assert abs(dn_exact / index_change(D_full) - 1) < 1e-3
damping = 1 / (omega * tau)**2

# ---- finite photon energy: driven two-level k.p electron ----
# This covers only the filled valence band, not the second conduction band.
# Units hbar = m0 = gap = 1; upper state occupied, coupling P k(t).
P, w, kappa, ramp = 1.0, 0.3, 1e-3, 200.0


def drive(t):
    envelope = np.where(t < ramp, np.sin(np.pi * t / (2 * ramp))**2, 1.0)
    return kappa * envelope * np.cos(w * t)


def schroedinger(t, psi):
    coupling = P * drive(t)
    return [-1j * coupling * psi[1], -1j * (coupling * psi[0] - psi[1])]


t_end = ramp + 5 * 2 * np.pi / w
times = np.linspace(ramp, t_end, 4001)[:-1]
run = solve_ivp(schroedinger, (0, t_end), np.array([1, 0], complex),
                t_eval=times, method="DOP853", rtol=1e-9, atol=1e-12)
assert run.success
speed = drive(times) + 2 * P * np.real(np.conj(run.y[0]) * run.y[1])
response = 2 * np.mean(speed * np.cos(w * times)) / kappa
assert abs(response - (1 + 2 * P**2 / (1 - w**2))) < 5e-3
interband = (1 - m_c) * photon_eV**2 / (gap_eV**2 - photon_eV**2)

# ---- output ----
print(f"alpha = {alpha:.2f} 1/eV")
print(f"temperature = {T:.0f} K")
print(f"kT = {kT_eV * 1e3:.3f} meV")
print(f"alpha kT = {a_ex:.6f} (dimensionless)")
print(f"first-order loss 5 alpha kT = {500 * a_ex:.3f} %")
print(f"loss to second order = {100 * (5 * a_ex - 27.5 * a_ex**2):.3f} %")
print(f"full Kane loss, radial average = {100 * loss_full:.3f} %")
print(f"full Kane loss, kicked 3D grid = {100 * loss_grid:.3f} %")
print(f"loss/(alpha kT) at alpha kT = 1e-4: {slope_curv:.5f}")
print(f"same, momentum mass averaged over occupation: {slope_mom:.5f}")
print(f"loss with that average in example = {100*momentum_mass_loss(a_ex):.3f} %")
print(f"longitudinal mass = {m_long:.2f} m0")
print(f"transverse mass = {m_trans:.2f} m0")
print(f"conductivity mass m_c = {m_c:.4f} m0")
print(f"low-frequency optical mass, full Kane = {m_c / (1 - loss_full):.4f} m0")
print(f"electron density = {density_cm3:.1e} cm^-3")
print(f"effective density of states = {Nc * 1e-6:.3e} cm^-3")
print(f"Drude weight, parabolic = {D0:.4e} S/(m s)")
print(f"Drude weight, first order = {D_first:.4e} S/(m s)")
print(f"Drude weight, full Kane = {D_full:.4e} S/(m s)")
print(f"wavelength = {wavelength * 1e9:.0f} nm")
print(f"photon energy = {photon_eV:.4f} eV")
print(f"angular frequency = {omega:.4e} rad/s")
print(f"background index = {index0:.2f}")
print(f"index change, parabolic = {index_change(D0):.4e}")
print(f"index change, static first-order loss = {index_change(D_first):.4e}")
print(f"index change, static full Kane loss = {index_change(D_full):.4e}")
print("Neglected effects:")
print(f"loss with Fermi statistics, 1e17 cm^-3 = {100 * loss_fd_17:.3f} %")
print(f"loss with Fermi statistics, 1e19 cm^-3 = {100 * loss_fd_19:.3f} %")
print(f"full Kane loss at 400 K = {100 * loss_400:.3f} %")
print(f"mobility = {mobility * 1e4:.0f} cm2/Vs")
print(f"scattering time = {tau * 1e15:.1f} fs")
print(f"scattering correction 1/(omega tau)^2 = {100 * damping:.4f} %")
print(f"transverse share of 1/m_c = {trans_share:.4f}")
print(f"first-order loss, transverse only = {400*trans_share*a_ex:.3f} %")
print(f"full loss, transverse only = {100 * loss_trans:.3f} %")
print(f"rough vertical gap to valence band = {gap_eV:.1f} eV")
print(f"response increase, valence band only = {100 * interband:.3f} %")
print("finished without a failed check")
```

Printed output:

```
alpha = 0.50 1/eV
temperature = 300 K
kT = 25.852 meV
alpha kT = 0.012926 (dimensionless)
first-order loss 5 alpha kT = 6.463 %
loss to second order = 6.004 %
full Kane loss, radial average = 6.041 %
full Kane loss, kicked 3D grid = 6.041 %
loss/(alpha kT) at alpha kT = 1e-4: 4.99725
same, momentum mass averaged over occupation: 2.99925
loss with that average in example = 3.756 %
longitudinal mass = 0.92 m0
transverse mass = 0.19 m0
conductivity mass m_c = 0.2583 m0
low-frequency optical mass, full Kane = 0.2749 m0
electron density = 1.0e+17 cm^-3
effective density of states = 2.744e+19 cm^-3
Drude weight, parabolic = 1.0909e+16 S/(m s)
Drude weight, first order = 1.0203e+16 S/(m s)
Drude weight, full Kane = 1.0250e+16 S/(m s)
wavelength = 1550 nm
photon energy = 0.7999 eV
angular frequency = 1.2153e+15 rad/s
background index = 3.48
index change, parabolic = -1.1986e-04
index change, static first-order loss = -1.1211e-04
index change, static full Kane loss = -1.1262e-04
Neglected effects:
loss with Fermi statistics, 1e17 cm^-3 = 6.045 %
loss with Fermi statistics, 1e19 cm^-3 = 6.387 %
full Kane loss at 400 K = 7.887 %
mobility = 800 cm2/Vs
scattering time = 117.5 fs
scattering correction 1/(omega tau)^2 = 0.0049 %
transverse share of 1/m_c = 0.9064
first-order loss, transverse only = 4.686 %
full loss, transverse only = 4.408 %
rough vertical gap to valence band = 4.0 eV
response increase, valence band only = 3.089 %
finished without a failed check
```
